# Collisional Absorption Across a Magnetic Field and Loss of the Cyclotron Peak: test program

```python
"""Collisional power absorption by magnetized electrons.
Result under test, for E = E0 cos(w t) along x and static B along z:
 p = n e^2 E0^2 nu/(4 m) * {1/[nu^2+(w-wc)^2] + 1/[nu^2+(w+wc)^2]}
n density, e charge magnitude, m mass, nu momentum-loss rate,
w wave angular frequency, wc = e B/(m c) cyclotron frequency (Gaussian).
If nu does not depend on electron speed, a scan of B has its maximum
at nonzero B only for nu < sqrt(3) w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar


def bracket(w, wc, nu):
    return 1/(nu**2 + (w-wc)**2) + 1/(nu**2 + (w+wc)**2)


def power_formula(w, wc, nu, strength=1.0):
    """strength = n e^2 E0^2 / m"""
    return strength*nu/4*bracket(w, wc, nu)


def power_matrix(w, wc, nu, strength=1.0):
    """Solve the two coupled velocity equations for complex amplitudes."""
    matrix = np.array([[nu - 1j*w, wc], [-wc, nu - 1j*w]])
    velocity = np.linalg.solve(matrix, np.array([-1.0, 0.0]))
    return -0.5*strength*velocity[0].real


def power_time_integration(w, wc, nu):
    """Start at rest, let transients die, average work and friction heat."""
    def rates(t, y):
        vx, vy = y[0], y[1]
        field = np.cos(w*t)
        return [-field - wc*vy - nu*vx, wc*vx - nu*vy,
                -field*vx, nu*(vx**2 + vy**2)]
    period = 2*np.pi/w
    start = np.ceil(30/nu/period)*period
    sol = solve_ivp(rates, (0, start + period), [0, 0, 0, 0],
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    t_eval=[start, start + period])
    return (sol.y[2:, 1] - sol.y[2:, 0])/period


def power_free_flights(w, wc, nu):
    """Collision-free orbits averaged over exponentially distributed ages."""
    age = np.linspace(0, 35/nu, 40001)
    phases = np.arange(16)*2*np.pi/16
    total = 0.0
    for phase in phases:
        push = -np.cos(phase - w*age)*np.exp(1j*wc*age)
        gained = cumulative_trapezoid(push, age, initial=0)
        mean_velocity = np.trapezoid(nu*np.exp(-nu*age)*gained, age) \
            if hasattr(np, "trapezoid") else \
            np.trapz(nu*np.exp(-nu*age)*gained, age)
        total += -np.cos(phase)*mean_velocity.real
    return total/len(phases)


# Power formula against time integration, energy balance and free flights
for w, wc, nu in [(1, 1, 0.2), (1, 0.6, 0.7), (1, 2.5, 3.0), (2, 0, 0.5)]:
    target = power_formula(w, wc, nu)
    work, heat = power_time_integration(w, wc, nu)
    assert abs(work/target - 1) < 1e-6
    assert abs(heat/target - 1) < 1e-6
    assert abs(power_free_flights(w, wc, nu)/target - 1) < 1e-4
    assert abs(power_matrix(w, wc, nu)/target - 1) < 1e-10


def peak_cyclotron_frequency(w, nu):
    root = np.hypot(w, nu)
    return np.sqrt(max(2*w*root - root**2, 0.0))


def peak_gain(w, nu):
    """Peak power over zero-field power, for nu < sqrt(3) w."""
    root = np.hypot(w, nu)
    return root**2/(4*w*(root - w))


# Peak position and height in a scan of B, found numerically
for nu in (0.3, 1.0, 1.5):
    found = minimize_scalar(lambda b: -power_matrix(1, b, nu),
                            bounds=(0, 2), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.x - peak_cyclotron_frequency(1, nu)) < 1e-5
    assert abs(-found.fun/power_matrix(1, 0, nu)/peak_gain(1, nu) - 1) < 1e-8

# Disappearance of the peak, in a scan of B and in a scan of frequency
scan = np.linspace(0, 5, 501)
for nu, has_peak in ((1.72, True), (1.74, False)):
    b_scan = np.array([power_matrix(1, b, nu) for b in scan])
    w_scan = np.array([power_matrix(w, 1, nu) for w in scan])
    assert bool(np.any(np.diff(b_scan) > 0)) == has_peak
    assert bool(np.any(np.diff(w_scan) > 0)) == has_peak

# Strongly collisional limit: largest relative error is (w/nu)^2
nu = 50.0
errors = [power_matrix(1, b, nu)/(0.5*nu/(nu**2 + b**2)) - 1
          for b in np.linspace(0, 10*nu, 1001)]
limit_error = np.max(np.abs(errors))*nu**2
assert 0.99 < limit_error < 1.01


def threshold(speed_power):
    """Mean nu/w at which the peak vanishes, for nu ~ speed**speed_power
    with speed_power 0 or 1; for other powers, nu/w at the mean speed.
    Maxwellian electrons; the conductivity weight is v^4 exp(-v^2/2)."""
    v = np.linspace(0.005, 8, 500)
    weight = v**4*np.exp(-v**2/2)
    weight /= weight.sum()
    shape = (v/np.sqrt(8/np.pi))**speed_power
    b = np.linspace(0, 3, 601)[:, None]
    low, high = 0.5, 10.0
    for _ in range(30):
        middle = 0.5*(low + high)
        rate = middle*shape
        curve = (weight*rate*bracket(1, b, rate)).sum(axis=1)
        if np.any(np.diff(curve) > 0):
            low = middle
        else:
            high = middle
    return 0.5*(low + high)


assert abs(threshold(0) - np.sqrt(3)) < 1e-3
threshold_speed = threshold(1)

# Worked example: Gaussian units inside, engineering units in print.
# The rate coefficient is taken as independent of electron speed. In a real
# gas the peak and its threshold also depend on the cross section and on the
# electron energy distribution; in argon they can differ strongly from these.
c = const.c*100
e = const.e*const.c*10
m = const.m_e*1000
erg_per_eV = const.e*1e7
frequency_GHz, density, Te_eV, Tgas = 2.45, 1e8, 3.0, 300.0
rate_coefficient, field_V = 1e-7, 1.0
w = 2*np.pi*frequency_GHz*1e9
E0 = field_V/(const.c*1e-6)
strength = density*e**2*E0**2/m
B_res = m*c*w/e
gas_per_torr = const.torr/(const.k*Tgas)*1e-6


def collision_rate(torr):
    return torr*gas_per_torr*rate_coefficient


print(f"wave frequency: {frequency_GHz} GHz; w = {w:.4e} 1/s")
print(f"electron density: {density:.1e} cm^-3; Te = {Te_eV} eV")
print(f"gas temperature: {Tgas:.0f} K; peak field: {field_V} V/cm")
print(f"peak field, Gaussian: {E0:.4e} statV/cm")
print(f"momentum-transfer coefficient: {rate_coefficient:.1e} cm^3/s")
print(f"gas density per Torr: {gas_per_torr:.3e} cm^-3")
print(f"resonant magnetic field: {B_res:.1f} G")
for torr in (0.05, 5.0, 50.0):
    nu = collision_rate(torr)
    p0 = 0.1*power_formula(w, 0, nu, strength)
    pr = 0.1*power_formula(w, w, nu, strength)
    # same power from SI constants and the matrix solution, in uW/cm^3
    si_strength = density*1e6*const.e**2*(100*field_V)**2/const.m_e
    assert abs(power_matrix(w, w, nu, si_strength)/pr - 1) < 1e-6
    print(f"{torr} Torr: nu = {nu:.3e} 1/s, nu/w = {nu/w:.4f}")
    print(f"  power at B=0: {p0:.4e} uW/cm^3")
    print(f"  power at resonant B: {pr:.4e} uW/cm^3; ratio {pr/p0:.5g}")
    if nu < np.sqrt(3)*w:
        b_peak = peak_cyclotron_frequency(w, nu)
        p_peak = 0.1*power_formula(w, b_peak, nu, strength)
        print(f"  peak at {b_peak/w*B_res:.1f} G: {p_peak:.4e} uW/cm^3,"
              f" {p_peak/p0:.5g} times B=0")
    else:
        print("  no peak at nonzero B")
p_threshold = np.sqrt(3)*w/(gas_per_torr*rate_coefficient)
print(f"threshold collision rate: {np.sqrt(3)*w:.3e} 1/s")
print(f"threshold pressure at {Tgas:.0f} K: {p_threshold:.2f} Torr")
print(f"threshold pressure at 600 K: {p_threshold*600/Tgas:.2f} Torr")
print(f"limit formula, max error at nu=50w: {limit_error:.3f} (w/nu)^2")

# Sizes of neglected effects, each estimated separately.
# The Doppler factors use the vacuum wavenumber. The wave index and decay
# length use cold electrons, so the decay length in dense plasma is only rough.
# The elastic balance uses the argon mass but a speed-independent rate.
nu_low = collision_rate(0.05)
v_thermal = np.sqrt(Te_eV*erg_per_eV/m)
print(f"full width at 0.05 Torr: {2*nu_low/w*B_res:.1f} G")
print(f"thermal speed sqrt(Te/m): {v_thermal:.3e} cm/s")
for torr in (0.001, 0.05):
    a = w/c*v_thermal/collision_rate(torr)
    factor = quad(lambda u: np.exp(-u*u/2)/np.sqrt(2*np.pi)/(1 + (a*u)**2),
                  -9, 9, points=[0], limit=200)[0]
    print(f"Doppler, {torr} Torr: k v/nu = {a:.3f},"
          f" peak height times {factor:.3f}")
speed_factor = np.sqrt(8/np.pi) \
    * quad(lambda v: v**3*np.exp(-v*v/2), 0, 12)[0] \
    / quad(lambda v: v**4*np.exp(-v*v/2), 0, 12)[0]
print(f"nu ~ speed: sharp-peak height times {speed_factor:.3f}")
print(f"nu ~ speed: peak vanishes at mean nu/w = {threshold_speed:.3f}"
      f" (constant nu: {np.sqrt(3):.3f})")
for dens in (density, 1e11):
    wp2 = 4*np.pi*dens*e**2/m
    index = np.sqrt(1 + 1j*wp2/(w*nu_low))
    print(f"resonant wave, 0.05 Torr, n={dens:.0e} cm^-3: |index|"
          f" {abs(index):.2f}, field decay {c/(w*index.imag):.2f} cm")
gradient_cm = 20.0
dephasing = np.sqrt(w/gradient_cm*v_thermal/(2*np.pi))
print(f"B gradient length {gradient_cm:.0f} cm: dephasing rate/nu"
      f" at 0.05 Torr = {dephasing/nu_low:.2f}")
quiver = 0.5*m*(e*E0/(2*m*nu_low))**2/erg_per_eV
print(f"oscillation energy at resonance, 0.05 Torr: {quiver:.2e} eV")
nu_high = collision_rate(50.0)
argon_mass = 39.95*const.atomic_mass*1000
loss = 3*m/argon_mass*nu_high*(Te_eV*erg_per_eV - const.k*1e7*Tgas)
gain = power_formula(w, 0, nu_high, strength)/density
print(f"50 Torr, B=0: peak field to balance elastic loss:"
      f" {field_V*np.sqrt(loss/gain):.0f} V/cm")
print("checks complete")
```

Running it gives:

```
wave frequency: 2.45 GHz; w = 1.5394e+10 1/s
electron density: 1.0e+08 cm^-3; Te = 3.0 eV
gas temperature: 300 K; peak field: 1.0 V/cm
peak field, Gaussian: 3.3356e-03 statV/cm
momentum-transfer coefficient: 1.0e-07 cm^3/s
gas density per Torr: 3.219e+16 cm^-3
resonant magnetic field: 875.2 G
0.05 Torr: nu = 1.609e+08 1/s, nu/w = 0.0105
  power at B=0: 9.5682e-03 uW/cm^3
  power at resonant B: 4.3774e+01 uW/cm^3; ratio 4574.9
  peak at 875.2 G: 4.3774e+01 uW/cm^3, 4574.9 times B=0
5.0 Torr: nu = 1.609e+10 1/s, nu/w = 1.0455
  power at B=0: 4.5719e-01 uW/cm^3
  power at resonant B: 5.3167e-01 uW/cm^3; ratio 1.1629
  peak at 783.0 G: 5.3550e-01 uW/cm^3, 1.1713 times B=0
50.0 Torr: nu = 1.609e+11 1/s, nu/w = 10.4550
  power at B=0: 8.6752e-02 uW/cm^3
  power at resonant B: 8.6000e-02 uW/cm^3; ratio 0.99134
  no peak at nonzero B
threshold collision rate: 2.666e+10 1/s
threshold pressure at 300 K: 8.28 Torr
threshold pressure at 600 K: 16.57 Torr
limit formula, max error at nu=50w: 1.000 (w/nu)^2
full width at 0.05 Torr: 18.3 G
thermal speed sqrt(Te/m): 7.264e+07 cm/s
Doppler, 0.001 Torr: k v/nu = 11.588, peak height times 0.101
Doppler, 0.05 Torr: k v/nu = 0.232, peak height times 0.953
nu ~ speed: sharp-peak height times 0.849
nu ~ speed: peak vanishes at mean nu/w = 1.957 (constant nu: 1.732)
resonant wave, 0.05 Torr, n=1e+08 cm^-3: |index| 1.00, field decay 30.38 cm
resonant wave, 0.05 Torr, n=1e+11 cm^-3: |index| 11.33, field decay 0.24 cm
B gradient length 20 cm: dephasing rate/nu at 0.05 Torr = 0.59
oscillation energy at resonance, 0.05 Torr: 8.49e-03 eV
50 Torr, B=0: peak field to balance elastic loss: 60 V/cm
checks complete
```
